\section*{Maximum resistivity of a compensated semiconductor}

\subsection*{Statement}

A homogeneous, non-degenerate semiconductor with intrinsic carrier density $n_i$ and fixed electron and hole mobilities $\mu_n$ and $\mu_p$ has an equilibrium low-field resistivity $\rho$ that obeys
\begin{equation}
\rho\le\rho_{\max}=\frac{1}{2e\,n_i\sqrt{\mu_n\mu_p}},
\label{eq:bound}
\end{equation}
where $e>0$ is the elementary charge. Equality holds when the electron density $n$ and the hole density $p$ take the values
\begin{equation}
n^*=n_i\sqrt{\frac{\mu_p}{\mu_n}},\qquad p^*=n_i\sqrt{\frac{\mu_n}{\mu_p}}.
\label{eq:optimum}
\end{equation}
An asterisk marks the state of maximum resistivity throughout. With the mobility ratio $b=\mu_n/\mu_p$, the intrinsic level $E_i$ and the thermal energy $k_BT$, the resistivity depends on the Fermi level $E_F$ as
\begin{equation}
\rho=\frac{\rho_{\max}}{\cosh\left[(E_F-E_F^*)/k_BT\right]},\qquad
E_F^*=E_i-\frac{k_BT}{2}\ln b .
\label{eq:cosh}
\end{equation}
The maximum is related to the resistivity $\rho_i$ of the intrinsic state, $n=p=n_i$, by
\begin{equation}
\frac{\rho_{\max}}{\rho_i}=\frac{1+b}{2\sqrt b}\ge 1 .
\label{eq:ratio}
\end{equation}
A compensating deep level leaves $\rho_{\max}$ unchanged and widens the range of shallow doping over which $\rho\ge\rho_{\max}/2$. The width of this range is given by Eq.~\eqref{eq:window}.

\subsection*{Premises and conventions}

Energies are electron energies. The conduction band begins at $E_c$, the valence band ends at $E_v$, and the gap at the temperature $T$ is $E_g=E_c-E_v$. Equations \eqref{eq:bound} to \eqref{eq:ratio} hold under premises 1 to 4; the results on doping use premise 5 as well.

\begin{enumerate}
\item The crystal is homogeneous and in thermal equilibrium, with a single Fermi level. Its bands are parabolic, with density-of-states masses $m_c$ and $m_v$ that include all equivalent valleys. The masses and the gap are independent of the doping.
\item The carriers in both bands obey Boltzmann statistics, the limit of Fermi--Dirac statistics for $E_c-E_F\gg k_BT$ and $E_F-E_v\gg k_BT$.
\item The current is the sum of the drift currents of band electrons and band holes. It is linear in the electric field, the densities keep their equilibrium values, and there is no magnetic field. In an anisotropic crystal the field lies along a common principal axis of the two mobility tensors, and $\mu_n$, $\mu_p$ and $\rho$ are the components along that axis.
\item The mobilities are positive and have the same values for all dopings that are compared at the temperature $T$.
\item The crystal is electrically neutral. It contains fully ionised shallow acceptors and donors, of densities $N_A$ and $N_D$, and independent deep donors of density $N_T$ and level $E_T$. A deep donor is either neutral or singly positive, and the degeneracy of its neutral state is $g$ times that of its positive state.
\end{enumerate}

\subsection*{Proof}

\paragraph{Step 1. The product of the carrier densities.}
By premise 1 the density of conduction-band states per unit volume and energy, with both spin directions counted, is
\begin{equation}
D_c(E)=\frac{1}{2\pi^2}\left(\frac{2m_c}{\hbar^2}\right)^{3/2}\sqrt{E-E_c}.
\end{equation}
By premise 2 each state is occupied with probability $\exp[-(E-E_F)/k_BT]$. Integration over the band with the variable $x=(E-E_c)/k_BT$ gives
\begin{equation}
n=\frac{1}{2\pi^2}\left(\frac{2m_ck_BT}{\hbar^2}\right)^{3/2}
\exp\left(-\frac{E_c-E_F}{k_BT}\right)\int_0^\infty\sqrt{x}\,\exp(-x)\,dx .
\end{equation}
The integral equals $\Gamma(3/2)=\sqrt\pi/2$. For holes the same calculation applies with the energy counted downward from $E_v$ and with the probability $\exp[-(E_F-E)/k_BT]$ that a state is empty. Hence
\begin{equation}
n=N_c\exp\left(-\frac{E_c-E_F}{k_BT}\right),\qquad
p=N_v\exp\left(-\frac{E_F-E_v}{k_BT}\right),
\label{eq:np}
\end{equation}
with the effective densities of states
\begin{equation}
N_{c,v}=2\left(\frac{m_{c,v}\,k_BT}{2\pi\hbar^2}\right)^{3/2}.
\label{eq:dos}
\end{equation}
The Fermi level cancels from the product of the two densities, which gives the law of mass action:
\begin{equation}
np=n_i^2,\qquad n_i=\sqrt{N_cN_v}\,\exp\left(-\frac{E_g}{2k_BT}\right).
\label{eq:massaction}
\end{equation}
Doping thus moves $E_F$ and changes the ratio $n/p$ at a constant product $np$. The intrinsic level is the Fermi level at which $n=p$. Equating the two expressions in Eq.~\eqref{eq:np} and taking logarithms yields
\begin{equation}
E_i=\frac{E_c+E_v}{2}+\frac{k_BT}{2}\ln\frac{N_v}{N_c}.
\label{eq:level}
\end{equation}
Dividing each density by its value $n_i$ at $E_F=E_i$ then gives
\begin{equation}
n=n_i\exp\left(\frac{E_F-E_i}{k_BT}\right),\qquad
p=n_i\exp\left(-\frac{E_F-E_i}{k_BT}\right).
\label{eq:npi}
\end{equation}

The error made through premise 2 can be bounded from these densities. With $y=(E-E_F)/k_BT$, the Fermi function $1/[\exp(y)+1]$ lies below $\exp(-y)$ by the fraction $1/[\exp(y)+1]$ of the latter. This fraction is less than $\exp(-y)$, which throughout the conduction band is at most $\exp[-(E_c-E_F)/k_BT]=n/N_c$. At a given Fermi level the Fermi--Dirac electron density therefore differs from $n$ by a fraction smaller than $n/N_c$. The corresponding bound for holes is $p/N_v$.

\paragraph{Step 2. The conductivity.}
By premise 3 a field $\mathcal E$ gives the electrons, of charge $-e$, the drift velocity $-\mu_n\mathcal E$, and the holes, of charge $+e$, the drift velocity $+\mu_p\mathcal E$. The current density is
\begin{equation}
J=(-e)\,n\,(-\mu_n\mathcal E)+e\,p\,\mu_p\mathcal E .
\end{equation}
Both terms have the sign of the field, so the conductivity $\sigma=J/\mathcal E$ is a sum of two positive parts:
\begin{equation}
\sigma=\frac1\rho=e\,(n\mu_n+p\mu_p).
\label{eq:sigma}
\end{equation}
By Eq.~\eqref{eq:massaction} and premise 4, the product of these parts, $e^2n_i^2\mu_n\mu_p$, is independent of the doping. Lowering one part by some factor raises the other by the same factor.

\paragraph{Step 3. The bound and the state that reaches it.}
Completing the square in Eq.~\eqref{eq:sigma} gives
\begin{equation}
\sigma=e\left(\sqrt{n\mu_n}-\sqrt{p\mu_p}\right)^2+2e\sqrt{np\,\mu_n\mu_p}.
\end{equation}
With $np=n_i^2$ the last term becomes a constant:
\begin{equation}
\sigma=e\left(\sqrt{n\mu_n}-\sqrt{p\mu_p}\right)^2+2e\,n_i\sqrt{\mu_n\mu_p}.
\label{eq:square}
\end{equation}
The square of a real number is not negative, so $\sigma\ge 2e\,n_i\sqrt{\mu_n\mu_p}$. Both sides are positive, and taking reciprocals reverses the inequality. This proves Eq.~\eqref{eq:bound}.

Equality requires the square to vanish, that is,
\begin{equation}
n\mu_n=p\mu_p .
\label{eq:equal}
\end{equation}
At the maximum, electrons and holes therefore carry half of the current each. Inserting $p=n_i^2/n$ in Eq.~\eqref{eq:equal} gives $n^2=n_i^2\mu_p/\mu_n$. Its positive root is $n^*=n_i/\sqrt b$, and then $p^*=n_i^2/n^*=n_i\sqrt b$. This proves Eq.~\eqref{eq:optimum} and shows that the maximum is unique. Since $p^*/n^*=b$, the less mobile carrier is the majority carrier in this state.

\paragraph{Step 4. Dependence on the Fermi level.}
Setting $n=n_i/\sqrt b$ in Eq.~\eqref{eq:npi} and taking the logarithm gives $E_F^*=E_i-\tfrac12k_BT\ln b$. Define the reduced distance from this level,
\begin{equation}
u=\frac{E_F-E_F^*}{k_BT}.
\end{equation}
Equation~\eqref{eq:npi} then takes the form
\begin{equation}
n=n^*\exp(u),\qquad p=p^*\exp(-u).
\label{eq:npu}
\end{equation}
Because $n^*\mu_n=p^*\mu_p=n_i\sqrt{\mu_n\mu_p}$, Eq.~\eqref{eq:sigma} becomes
\begin{equation}
\sigma=e\,n_i\sqrt{\mu_n\mu_p}\,\left[\exp(u)+\exp(-u)\right]=\frac{\cosh u}{\rho_{\max}},
\end{equation}
which proves Eq.~\eqref{eq:cosh}. The hyperbolic cosine is even and increases with $|u|$. Each resistivity below $\rho_{\max}$ thus belongs to two Fermi levels placed symmetrically about $E_F^*$. Electrons carry the larger share of the current at the upper one, and holes at the lower one.

The resistivity is at least half its maximum for $|u|\le u_h$, where $\cosh u_h=2$. This condition is a quadratic equation for $\exp(u_h)$ with the roots $2\pm\sqrt3$, so that
\begin{equation}
u_h=\ln\left(2+\sqrt3\right),\qquad \sinh u_h=\sqrt3 .
\label{eq:half}
\end{equation}
The corresponding interval of Fermi levels has the width $2u_hk_BT$, which contains neither the gap nor the mobilities.

\paragraph{Step 5. Comparison with the intrinsic state.}
For $n=p=n_i$, Eq.~\eqref{eq:sigma} gives $\rho_i=1/[e\,n_i(\mu_n+\mu_p)]$. Dividing Eq.~\eqref{eq:bound} by this value yields
\begin{equation}
\frac{\rho_{\max}}{\rho_i}=\frac{\mu_n+\mu_p}{2\sqrt{\mu_n\mu_p}}
=\frac{1+b}{2\sqrt b}=1+\frac{\left(\sqrt b-1\right)^2}{2\sqrt b}.
\end{equation}
This proves Eq.~\eqref{eq:ratio}, with equality for $b=1$. The intrinsic state lies at $u=\tfrac12\ln b$. By the symmetry found in step 4, the resistivity $\rho_i$ recurs at $u=-\tfrac12\ln b$, where $n=n_i/b$ and $p=b\,n_i$. For $b>1$ every state with $n_i/b<n<n_i$ is consequently more resistive than the intrinsic one.

\paragraph{Step 6. The compensation that reaches the maximum.}
In the grand canonical ensemble the neutral state of a deep donor, which holds one more electron than the positive state, has the relative weight $g\exp[(E_F-E_T)/k_BT]$. The fraction of deep donors that are positive is therefore
\begin{equation}
f(u)=\frac{1}{1+a\exp(u)},\qquad a=g\exp\left(\frac{E_F^*-E_T}{k_BT}\right).
\label{eq:fraction}
\end{equation}
Neutrality, by premise 5, requires $p+N_D+N_Tf=n+N_A$. With Eq.~\eqref{eq:npu}, the net shallow acceptor density $\Delta=N_A-N_D$ that places the Fermi level at $u$ is
\begin{equation}
\Delta(u)=p^*\exp(-u)-n^*\exp(u)+\frac{N_T}{1+a\exp(u)}.
\label{eq:neutral}
\end{equation}
Differentiating Eq.~\eqref{eq:fraction} gives $df/du=-f(1-f)$, so
\begin{equation}
\frac{d\Delta}{du}=-\left[p+n+N_Tf(1-f)\right]<0 ,
\label{eq:slope}
\end{equation}
because $0<f<1$. Net doping and Fermi level thus correspond one to one. The maximum, $u=0$, is reached at
\begin{equation}
\Delta^*=n_i\,\frac{b-1}{\sqrt b}+\frac{N_T}{1+a}.
\label{eq:doping}
\end{equation}
The first term is the excess $p^*-n^*$ of free holes, and the second is the density of ionised deep donors. The parameters $N_T$, $E_T$ and $g$ enter $\Delta^*$ but are absent from Eq.~\eqref{eq:bound}. They fix the doping at which the maximum occurs and leave its height unchanged.

\paragraph{Step 7. The tolerance on the compensation.}
Since $\Delta(u)$ decreases monotonically, the condition $\rho\ge\rho_{\max}/2$ is equivalent to $\Delta(u_h)\le\Delta\le\Delta(-u_h)$. This interval has the width $W=\Delta(-u_h)-\Delta(u_h)$. The free carriers in Eq.~\eqref{eq:neutral} contribute $2(n^*+p^*)\sinh u_h$ to it. The deep donors contribute $N_T$ times
\begin{equation}
f(-u_h)-f(u_h)=\frac{2a\sinh u_h}{1+2a\cosh u_h+a^2},
\end{equation}
where the two fractions have been brought to a common denominator. With $\cosh u_h=2$ and $\sinh u_h=\sqrt3$ the sum is
\begin{equation}
W=2\sqrt3\left(n^*+p^*+\frac{N_T}{4+a+1/a}\right).
\label{eq:window}
\end{equation}
Without deep donors the width is $W_0=2\sqrt3\,(n^*+p^*)$. The deep donors add a positive term, which proves the last part of the statement. Since $a+1/a=2+(\sqrt a-1/\sqrt a)^2\ge2$, this term is at most $N_T/\sqrt3$. It reaches that value for $a=1$, that is, for a level at $E_T=E_F^*+k_BT\ln g$.

\subsection*{Numerical illustration}

Consider a model of semi-insulating 6H-SiC at $T=600$~K that obeys premises 1 to 5. All its material parameters are assumed round values for this temperature, and the results are those of the model, not measured properties of the crystal. The assumed gap is $E_g=2.9$~eV. The assumed mass ratios are $m_c/m_0=2$ and $m_v/m_0=1$, where $m_0$ is the free-electron mass. The assumed mobilities along the field are $\mu_n=100$ and $\mu_p=20$~cm$^2$/(V\,s). The deep donors have the assumed density $N_T=10^{17}$~cm$^{-3}$, level $E_T-E_v=1.5$~eV and degeneracy ratio $g=2$.

With $k_BT=51.7$~meV, Eq.~\eqref{eq:dos} gives $N_c=2.01 \times 10^{20}$~cm$^{-3}$ and $N_v=7.10 \times 10^{19}$~cm$^{-3}$, and Eq.~\eqref{eq:massaction} gives $n_i=7.90 \times 10^{7}$~cm$^{-3}$. The bound \eqref{eq:bound} is then
\begin{equation}
\rho_{\max}=8.84 \times 10^{8}\ \Omega\,\mathrm{cm}.
\end{equation}
For the mobility ratio $b=5.0$, this is $1.34$ times the intrinsic resistivity. The level $E_F^*$ lies $41.6$~meV below the intrinsic level of Eq.~\eqref{eq:level}, and the resistivity stays at or above half its maximum over a Fermi-level interval of $136$~meV. Equation~\eqref{eq:fraction} gives $a=0.202$, so a fraction $0.832$ of the deep donors is ionised at the maximum.

The table follows from Eqs.~\eqref{eq:cosh}, \eqref{eq:npu} and \eqref{eq:neutral}, in order of rising Fermi level.

\begin{center}
\begin{tabular}{lccccc}
\hline
State & $E_F-E_v$ & $n$ & $p$ & $\Delta$ & $\rho$\\
 & (eV) & (cm$^{-3}$) & (cm$^{-3}$) & (cm$^{-3}$) & ($\Omega$\,cm)\\
\hline
$u=-u_h$ & $1.313$ & $9.46 \times 10^{6}$ & $6.59 \times 10^{8}$ & $9.49 \times 10^{16}$ & $4.42 \times 10^{8}$\\
maximum & $1.382$ & $3.53 \times 10^{7}$ & $1.77 \times 10^{8}$ & $8.32 \times 10^{16}$ & $8.84 \times 10^{8}$\\
intrinsic & $1.423$ & $7.90 \times 10^{7}$ & $7.90 \times 10^{7}$ & $6.89 \times 10^{16}$ & $6.59 \times 10^{8}$\\
$u=+u_h$ & $1.450$ & $1.32 \times 10^{8}$ & $4.73 \times 10^{7}$ & $5.70 \times 10^{16}$ & $4.42 \times 10^{8}$\\
\hline
\end{tabular}
\end{center}

The largest value of $n/N_c$ or $p/N_v$ in these states is $9.3 \times 10^{-12}$. By step 1 it bounds the relative error of the Boltzmann densities at the listed Fermi levels.

Without deep donors, Eq.~\eqref{eq:doping} places the maximum at a net acceptor density of $1.41 \times 10^{8}$~cm$^{-3}$, and the half-maximum interval has the width $W_0=7.34 \times 10^{8}$~cm$^{-3}$. With the deep donors, the same maximum is reached at $\Delta^*=8.32 \times 10^{16}$~cm$^{-3}$, and Eq.~\eqref{eq:window} gives $W=3.79 \times 10^{16}$~cm$^{-3}$, wider by the factor $5.2 \times 10^{7}$.